# Fermi-Level Error from Gaussian Smearing and Its Methfessel-Paxton Cancellation: verification in Python

```python
"""Fermi-level error caused by smeared occupations in a metal.

Result under test, for density of states D(E), sharp Fermi level EF, width w:
  Gaussian smearing, f = erfc(x)/2, x = (E - mu)/w:
      mu - EF = -(w^2/4) D'(EF)/D(EF) + O(w^4)
  first-order Methfessel-Paxton (MP) smearing:
      mu - EF = +(w^4/32) D'''(EF)/D(EF) + O(w^6)
Energies are in eV and measured from EF unless stated otherwise.
The levels mu are found by conserving the electron number numerically.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, expit

ROOT_PI = np.sqrt(np.pi)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)
REACH = {"gauss": 10.0, "mp": 10.0, "fermi": 40.0}


def occupation(x, scheme):
    if scheme == "fermi":
        return expit(-x)
    value = 0.5 * erfc(x)
    if scheme == "mp":
        value = value - x * np.exp(-x * x) / (2 * ROOT_PI)
    return value


def excess(mu, width, dos, scheme, kink=None):
    """Smeared electron number minus sharp electron number (EF = 0)."""
    reach = REACH[scheme] * width
    edges = [0.0, reach] if kink is None else [0.0, kink, reach]
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        e = 0.5 * (high - low) * NODES + 0.5 * (high + low)
        electrons = dos(e) * occupation((e - mu) / width, scheme)
        total += 0.5 * (high - low) * np.sum(WEIGHTS * electrons)
    e = -0.5 * reach * (NODES + 1)
    holes = dos(e) * occupation((mu - e) / width, scheme)
    return total - 0.5 * reach * np.sum(WEIGHTS * holes)


def level(width, dos, scheme, kink=None):
    return brentq(lambda m: excess(m, width, dos, scheme, kink),
                  -0.5 * width, 0.5 * width, xtol=1e-15, rtol=1e-14)


# --- MP function from its defining conditions, and its moments ---
y = sp.symbols("y", real=True)
a, b = sp.symbols("a b")
gauss_delta = sp.exp(-y**2) / sp.sqrt(sp.pi)


def moment(delta, order):
    return sp.integrate(sp.expand(y**order * delta), (y, -sp.oo, sp.oo))


g0m, g2m, g4m = (moment(gauss_delta, n) for n in (0, 2, 4))
solution = sp.solve([a * g0m + b * g2m - 1, a * g2m + b * g4m], [a, b])
mp_delta = (solution[a] + solution[b] * y**2) * gauss_delta
m2_mp, m4_mp = moment(mp_delta, 2), moment(mp_delta, 4)
assert g2m == sp.Rational(1, 2) and g4m == sp.Rational(3, 4)
assert m2_mp == 0 and m4_mp == -sp.Rational(3, 4)
mp_delta_number = sp.lambdify(y, mp_delta, "numpy")
for x_test in (-1.3, 0.2, 0.9, 2.0):
    integral = quad(mp_delta_number, x_test, 12, epsabs=1e-12)[0]
    assert abs(integral - occupation(x_test, "mp")) < 1e-9

# --- Model metal: flat background plus d peak, per formula unit ---
background, peak_height, peak_energy, peak_width = 0.5, 2.0, 2.5, 1.2
energy = sp.symbols("energy", real=True)
dos_symbol = background + peak_height * sp.exp(
    -(energy - peak_energy)**2 / (2 * peak_width**2))


def dos_derivative(order, at=0.0):
    expression = dos_symbol if order == 0 else sp.diff(dos_symbol, energy, order)
    return float(expression.subs(energy, at))


def dos_peak(e):
    return peak_height * np.exp(-(e - peak_energy)**2 / (2 * peak_width**2))


def dos_flat(e):
    return background + 0.0 * e


def dos_metal(e):
    return dos_flat(e) + dos_peak(e)


D0, D1, D3 = (dos_derivative(n) for n in (0, 1, 3))
log_slope = D1 / D0


def gauss_law(width):
    return -width**2 / 4 * log_slope


def mp_law(width):
    return width**4 / 32 * D3 / D0


def order_of(function, width):
    return np.log2(abs(function(width) / function(width / 2)))


assert abs(level(0.05, dos_metal, "gauss") / gauss_law(0.05) - 1) < 1e-3
assert abs(level(0.05, dos_metal, "mp") / mp_law(0.05) - 1) < 5e-3
order_gauss = order_of(lambda w: level(w, dos_metal, "gauss"), 0.1)
order_mp = order_of(lambda w: level(w, dos_metal, "mp"), 0.1)
order_rest = order_of(
    lambda w: level(w, dos_metal, "gauss") - gauss_law(w), 0.05)
assert abs(order_gauss - 2) < 0.02 and abs(order_mp - 4) < 0.05
assert abs(order_rest - 4) < 0.1
# Fermi level on the falling side of the peak: the shift changes sign
falling = level(0.05, lambda e: dos_metal(e + 3.2), "gauss")
falling_law = -0.05**2 / 4 * dos_derivative(1, 3.2) / dos_derivative(0, 3.2)
assert falling > 0 and abs(falling / falling_law - 1) < 0.01


# --- Self-consistent rigid shift of channel b by U times its added charge ---
def coupled_level(width, dos_a, dos_b, coupling, scheme):
    def metal_level(m_b):
        return m_b + coupling * excess(m_b, width, dos_b, scheme)

    def imbalance(m_b):
        return (excess(metal_level(m_b), width, dos_a, scheme)
                + excess(m_b, width, dos_b, scheme))
    root = brentq(imbalance, -0.5 * width, 0.5 * width,
                  xtol=1e-15, rtol=1e-14)
    return metal_level(root)


def coupled_law(width, da, da1, db, db1, coupling):
    stiff = 1 + coupling * db
    return -width**2 / 4 * (da1 * stiff + db1) / (da * stiff + db)


coupling_u = 2.0
peak_at_ef = D0 - background
cases = [(dos_flat, dos_peak, background, 0.0, peak_at_ef, D1),
         (dos_peak, dos_flat, peak_at_ef, D1, background, 0.0)]
for fa, fb, da, da1, db, db1 in cases:
    found = coupled_level(0.05, fa, fb, coupling_u, "gauss")
    assert abs(found / coupled_law(0.05, da, da1, db, db1, coupling_u) - 1) < 0.01
    coupled_order = order_of(
        lambda w: coupled_level(w, fa, fb, coupling_u, "mp"), 0.1)
    assert abs(coupled_order - 4) < 0.05


# --- Slope jump (kink) above EF: the quadratic term is not fully removed ---
def kink_law(width, distance, jump, scheme):
    c = distance / width
    g = (1 / 8 + c * c / 4) * erfc(c) - c * np.exp(-c * c) / (4 * ROOT_PI)
    if scheme == "mp":
        g -= erfc(c) / 8
    return -jump * width**2 * g


def kink_level(width, distance, jump, scheme):
    return level(width, lambda e: 1 + jump * np.maximum(e - distance, 0),
                 scheme, kink=distance)


for scheme in ("gauss", "mp"):
    for c_test in (0.5, 1.0):
        found = kink_level(0.02, 0.02 * c_test, 1.0, scheme)
        assert abs(found / kink_law(0.02, 0.02 * c_test, 1.0, scheme) - 1) < 0.01

# --- Free electrons summed over a k mesh; k in units of kF ---
free_ef = 5.0


def mesh_error(width, spacing, offset, scheme):
    n = int(np.ceil(1.5 / spacing)) + 1
    ticks = [((np.arange(-n, n) + s) * spacing)**2 for s in offset]
    e = free_ef * (ticks[0][:, None, None] + ticks[1][None, :, None]
                   + ticks[2][None, None, :]).ravel()
    e = e[e < free_ef + 7 * width]

    def count_error(mu):
        filled = np.sum(occupation((e - mu) / width, scheme)) * spacing**3
        return filled - 4 * np.pi / 3
    return brentq(count_error, free_ef - 0.5, free_ef + 0.5,
                  xtol=1e-12) - free_ef


free_width, fine = 0.5, 0.03
half = (0.5, 0.5, 0.5)
free_gauss = mesh_error(free_width, fine, half, "gauss")
free_mp = mesh_error(free_width, fine, half, "mp")
free_gauss_law = -free_width**2 / (8 * free_ef)
free_mp_law = 3 * free_width**4 / (256 * free_ef**3)
assert abs(free_gauss / free_gauss_law - 1) < 0.01
assert abs(free_mp / free_mp_law - 1) < 0.04
coarse = 0.1
offsets = np.random.default_rng(1).random((8, 3))
mesh_runs = {}
for name, width, scheme in (("Gaussian", 0.1, "gauss"),
                            ("Gaussian", 1.0, "gauss"), ("MP", 1.0, "mp")):
    errors = [mesh_error(width, coarse, s, scheme) for s in offsets]
    mesh_runs[(name, width)] = (np.mean(errors), np.std(errors))
assert mesh_runs[("Gaussian", 0.1)][1] > 10 * mesh_runs[("MP", 1.0)][1]
assert abs(mesh_runs[("MP", 1.0)][0]) < 0.1 * abs(mesh_runs[("Gaussian", 1.0)][0])

# --- Effects outside the model, for the same contact ---
temperature, barrier = 300.0, 0.50
kt = const.k * temperature / const.e
thermal = level(kt, dos_metal, "fermi")
thermal_law = -np.pi**2 / 6 * kt**2 * log_slope
assert abs(thermal / thermal_law - 1) < 0.01
doping_cm3, eps_r, mass_ratio = 1e16, 12.0, 0.3
doping = doping_cm3 * 1e6
permittivity = eps_r * const.epsilon_0
mass = mass_ratio * const.m_e
band_states = 2 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5
bulk_gap = kt * np.log(band_states / doping)
bending = barrier - bulk_gap
field = np.sqrt(2 * const.e * doping * bending / permittivity)
image = np.sqrt(const.e * field / (4 * np.pi * permittivity))
tunnel = const.hbar / 2 * np.sqrt(doping / (mass * permittivity))

# --- Printed numbers ---
print("MODEL METAL (round parameters, energies from EF)")
print(f"background DOS = {background:.2f} states/eV per formula unit")
print(f"d peak: height {peak_height:.2f} states/eV, centre {peak_energy:.2f} eV,"
      f" std. deviation {peak_width:.2f} eV")
print(f"D(EF) = {D0:.4f} states/eV, D'(EF) = {D1:.4f} states/eV^2")
print(f"D'''(EF) = {D3:.4f} states/eV^4")
print(f"D'/D = {log_slope:.4f} 1/eV, D'''/D = {D3 / D0:.4f} 1/eV^3")
print(f"moments: Gaussian M2 = {g2m}, M4 = {g4m}; MP M2 = {m2_mp}, M4 = {m4_mp}")
print(f"MP coefficients: a = {solution[a]}, b = {solution[b]}")
print("FERMI-LEVEL SHIFT mu - EF in meV (solved | leading law)")
for w in (0.1, 0.2, 0.4):
    print(f"width {w:.1f} eV: Gaussian {1e3 * level(w, dos_metal, 'gauss'):.3f}"
          f" | {1e3 * gauss_law(w):.3f};  MP"
          f" {1e3 * level(w, dos_metal, 'mp'):.4f} | {1e3 * mp_law(w):.4f}")
print(f"measured power of width: Gaussian {order_gauss:.3f}, MP {order_mp:.3f},"
      f" Gaussian remainder {order_rest:.3f}")
print(f"BARRIER at fixed potential step, true n-type value {barrier:.3f} eV, T = {temperature:.0f} K")
for w in (0.2, 0.4):
    for name, scheme in (("Gaussian", "gauss"), ("MP", "mp")):
        shift = level(w, dos_metal, scheme)
        print(f"width {w:.1f} eV, {name}: barrier {barrier - shift:.5f} eV,"
              f" current factor {np.exp(shift / kt):.4f},"
              f" band-edge occupation"
              f" {occupation((barrier - shift) / w, scheme):.2e}")
print("SELF-CONSISTENT d-LEVEL SHIFT, width 0.2 eV")
print(f"U = {coupling_u:.1f} eV per electron")
for name, scheme in (("Gaussian", "gauss"), ("MP", "mp")):
    value = coupled_level(0.2, dos_flat, dos_peak, coupling_u, scheme)
    print(f"{name}: mu - EF = {1e3 * value:.4f} meV")
print("KINK 0.1 eV above EF, slope jump/D = 1 per eV, width 0.2 eV")
for name, scheme in (("Gaussian", "gauss"), ("MP", "mp")):
    print(f"{name}: mu - EF = {1e3 * kink_level(0.2, 0.1, 1.0, scheme):.3f} meV")
print(f"FREE ELECTRONS ON A k MESH, EF = {free_ef:.1f} eV")
print(f"spacing {fine:.2f} kF, width {free_width:.1f} eV (mesh | law), meV:")
print(f"Gaussian {1e3 * free_gauss:.4f} | {1e3 * free_gauss_law:.4f};"
      f"  MP {1e3 * free_mp:.5f} | {1e3 * free_mp_law:.5f}")
print(f"spacing {coarse:.2f} kF, {len(offsets)} random mesh offsets (too few for converged statistics):")
for (name, width), (mean, scatter) in mesh_runs.items():
    print(f"{name}, width {width:.1f} eV: mean error {1e3 * mean:.3f} meV,"
          f" scatter {1e3 * scatter:.4f} meV")
print("EFFECTS OUTSIDE THE MODEL")
print(f"kT = {1e3 * kt:.2f} meV; Fermi-Dirac shift = {1e3 * thermal:.3f} meV"
      f" (law {1e3 * thermal_law:.3f} meV)")
print(f"semiconductor: doping {doping_cm3:.1e} cm^-3, permittivity {eps_r:.0f},"
      f" mass {mass_ratio:.1f} m_e")
print(f"conduction-band effective density = {band_states * 1e-6:.2e} cm^-3")
print(f"bulk EC - EF = {bulk_gap:.3f} eV, band bending = {bending:.3f} eV")
print(f"interface field (depletion approximation) = {field * 1e-8:.4f} MV/cm")
print(f"image-force lowering = {1e3 * image:.1f} meV")
print(f"tunnelling energy E00 = {1e3 * tunnel:.2f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
MODEL METAL (round parameters, energies from EF)
background DOS = 0.50 states/eV per formula unit
d peak: height 2.00 states/eV, centre 2.50 eV, std. deviation 1.20 eV
D(EF) = 0.7283 states/eV, D'(EF) = 0.3964 states/eV^2
D'''(EF) = 0.3689 states/eV^4
D'/D = 0.5443 1/eV, D'''/D = 0.5066 1/eV^3
moments: Gaussian M2 = 1/2, M4 = 3/4; MP M2 = 0, M4 = -3/4
MP coefficients: a = 3/2, b = -1
FERMI-LEVEL SHIFT mu - EF in meV (solved | leading law)
width 0.1 eV: Gaussian -1.360 | -1.361;  MP 0.0016 | 0.0016
width 0.2 eV: Gaussian -5.436 | -5.443;  MP 0.0245 | 0.0253
width 0.4 eV: Gaussian -21.662 | -21.770;  MP 0.3536 | 0.4053
measured power of width: Gaussian 2.000, MP 3.991, Gaussian remainder 4.002
BARRIER at fixed potential step, true n-type value 0.500 eV, T = 300 K
width 0.2 eV, Gaussian: barrier 0.50544 eV, current factor 0.8104, band-edge occupation 1.76e-04
width 0.2 eV, MP: barrier 0.49998 eV, current factor 1.0009, band-edge occupation -1.16e-03
width 0.4 eV, Gaussian: barrier 0.52166 eV, current factor 0.4326, band-edge occupation 3.26e-02
width 0.4 eV, MP: barrier 0.49965 eV, current factor 1.0138, band-edge occupation -3.54e-02
SELF-CONSISTENT d-LEVEL SHIFT, width 0.2 eV
U = 2.0 eV per electron
Gaussian: mu - EF = -4.1312 meV
MP: mu - EF = 0.0187 meV
KINK 0.1 eV above EF, slope jump/D = 1 per eV, width 0.2 eV
Gaussian: mu - EF = -1.372 meV
MP: mu - EF = 1.000 meV
FREE ELECTRONS ON A k MESH, EF = 5.0 eV
spacing 0.03 kF, width 0.5 eV (mesh | law), meV:
Gaussian -6.2618 | -6.2500;  MP 0.00595 | 0.00586
spacing 0.10 kF, 8 random mesh offsets (too few for converged statistics):
Gaussian, width 0.1 eV: mean error -3.654 meV, scatter 2.3688 meV
Gaussian, width 1.0 eV: mean error -25.193 meV, scatter 0.0003 meV
MP, width 1.0 eV: mean error 0.101 meV, scatter 0.0019 meV
EFFECTS OUTSIDE THE MODEL
kT = 25.85 meV; Fermi-Dirac shift = -0.598 meV (law -0.598 meV)
semiconductor: doping 1.0e+16 cm^-3, permittivity 12, mass 0.3 m_e
conduction-band effective density = 4.12e+18 cm^-3
bulk EC - EF = 0.156 eV, band bending = 0.344 eV
interface field (depletion approximation) = 0.0322 MV/cm
image-force lowering = 19.7 meV
tunnelling energy E00 = 0.98 meV
ALL CHECKS PASSED
```
